# One-loop Pauli form factor at spacelike momentum transfer

**Setting.** A fermion of mass $m$ and charge magnitude $e$ scatters from momentum $p$ to $p'$, both on shell, by absorbing $q=p'-p$. Units are $\hbar=c=1$, the metric is $(+,-,-,-)$, and $\alpha=e^2/4\pi$. Between the spinors $\bar u(p')$ and $u(p)$ the vertex is

$$\Gamma^\mu=\gamma^\mu F_1(q^2)+\frac{i\sigma^{\mu\nu}q_\nu}{2m}F_2(q^2),\qquad \sigma^{\mu\nu}=\tfrac{i}{2}[\gamma^\mu,\gamma^\nu].$$

The momentum transfer is spacelike and is described by $\theta\ge 0$ through $q^2=-4m^2\sinh^2(\theta/2)$. Write $Q^2=-q^2$ and $\tau=Q^2/m^2$. Work to order $\alpha$, with one massless photon in the loop.

## (a) The loop integral

**Question.** Find $p\cdot p'$ in terms of $\theta$. Write the vertex correction in Feynman gauge, and show that another covariant gauge gives the same $F_2$.

**Answer.** From $q^2=2m^2-2p\cdot p'$,

$$p\cdot p'=m^2+2m^2\sinh^2(\theta/2)=m^2\cosh\theta .$$

Thus $\theta$ is the relative rapidity of the incoming and outgoing fermion.

Let the photon carry momentum $k$. The two loop vertices give $(-ie)^2$, the fermion propagators $i^2$ and the photon propagator $-i$. The product is $(-i)(-e^2)(-1)=-ie^2$. Since $(p-k)^2-m^2=k^2-2p\cdot k$, and likewise for $p'$,

$$\delta\Gamma^\mu=-ie^2\int\!\frac{d^4k}{(2\pi)^4}\frac{N^\mu}{k^2\,(k^2-2p'\!\cdot k)(k^2-2p\cdot k)},$$

$$N^\mu=\gamma^\nu(\not p'-\not k+m)\gamma^\mu(\not p-\not k+m)\gamma_\nu .$$

Each denominator carries $+i\epsilon$. The integral is regulated in $d$ dimensions.

Another covariant gauge adds a photon term proportional to $k^\nu k^\rho/k^4$, which puts $\not k$ at both ends of the numerator. On the left, write $\not k=(\not p'-m)-(\not p'-\not k-m)$. The first bracket vanishes on $\bar u(p')$, so

$$\bar u(p')\not k(\not p'-\not k+m)=-(k^2-2p'\!\cdot k)\,\bar u(p').$$

The right end gives $-(k^2-2p\cdot k)u(p)$ in the same way. Both fermion denominators cancel, leaving $\gamma^\mu$ times a scalar integral. That integral, $\int d^dk/(k^2)^2$, does not depend on $q$. It has no scale and vanishes in $d$ dimensions; with another regulator it is a constant multiple of $\gamma^\mu$, which the normalization $F_1(0)=1$ removes. In either case it contributes nothing to $F_2$.

## (b) Combining the denominators

**Question.** Introduce Feynman parameters and complete the square. Which part of the numerator can contribute to $F_2$?

**Answer.** Use

$$\frac1{ABC}=2\int dx\,dy\,\frac{1}{[xA+yB+(1-x-y)C]^3},$$

over $x,y\ge0$, $x+y\le1$, with $A=k^2-2p'\!\cdot k$, $B=k^2-2p\cdot k$ and $C=k^2$. The bracket is $k^2-2k\cdot P$ with $P=xp'+yp$. Setting $k=\ell+P$ turns it into $\ell^2-\Delta$, where

$$\Delta=P^2=m^2(x^2+y^2+2xy\cosh\theta).$$

Terms linear in $\ell$ integrate to zero. In the quadratic term, $\ell^\alpha\ell^\beta$ may be replaced by $g^{\alpha\beta}\ell^2/d$. Applying $\gamma^\alpha\gamma^\mu\gamma_\alpha=(2-d)\gamma^\mu$ twice gives

$$\gamma^\nu\not\ell\gamma^\mu\not\ell\gamma_\nu\to\frac{(2-d)^2}{d}\,\ell^2\gamma^\mu .$$

The ultraviolet divergence, with any finite remainder it leaves, therefore belongs to $F_1$. Only the part of $N^\mu$ without $\ell$ can contribute to $F_2$. Its momentum integral converges in the ultraviolet, so $d=4$ may be used from here on.

## (c) Reducing the numerator

**Question.** Find the coefficient of $i\sigma^{\mu\nu}q_\nu/(2m)$ in the remaining numerator, as a function of $s=x+y$.

**Answer.** At $\ell=0$ the fermion momenta are

$$a=p'-P=(1-x)p'-yp,\qquad b=p-P=(1-y)p-xp'.$$

The four-dimensional contractions $\gamma^\nu\not a\gamma^\mu\not b\gamma_\nu=-2\not b\gamma^\mu\not a$, $\gamma^\nu\not a\gamma^\mu\gamma_\nu=4a^\mu$ and $\gamma^\nu\gamma^\mu\gamma_\nu=-2\gamma^\mu$ give

$$N_0^\mu=-2\not b\gamma^\mu\not a+4m(a+b)^\mu-2m^2\gamma^\mu .$$

Let $z=1-s$. Next to $\bar u(p')$, substitute $\not p=\not p'-\not q$ and $\not p'\to m$. Next to $u(p)$, substitute $\not p'=\not p+\not q$ and $\not p\to m$:

$$\not b\to zm-(1-y)\not q,\qquad \not a\to zm+(1-x)\not q .$$

Consequently

$$\not b\gamma^\mu\not a\to z^2m^2\gamma^\mu+zm\big[(1-x)\gamma^\mu\not q-(1-y)\not q\gamma^\mu\big]-(1-x)(1-y)\not q\gamma^\mu\not q .$$

The last structure is $\not q\gamma^\mu\not q=2q^\mu\not q-q^2\gamma^\mu\to-q^2\gamma^\mu$, because $\bar u(p')\not q\,u(p)=0$. For the other two, anticommute and use the Dirac equation:

$$\gamma^\mu\not q=\gamma^\mu\not p'-\gamma^\mu\not p\to(2p'^\mu-m\gamma^\mu)-m\gamma^\mu=2p'^\mu-2m\gamma^\mu,$$

$$\not q\gamma^\mu=\not p'\gamma^\mu-\not p\gamma^\mu\to m\gamma^\mu-(2p^\mu-m\gamma^\mu)=2m\gamma^\mu-2p^\mu .$$

Apart from multiples of $\gamma^\mu$, the numerator is

$$-4zm\big[(1-x)p'^\mu+(1-y)p^\mu\big]+4m\big[(1-2x)p'^\mu+(1-2y)p^\mu\big].$$

The denominator $\Delta$ and the integration region are symmetric under $x\leftrightarrow y$. The expression is linear in $x$ and $y$ at fixed $s$, so averaging over the exchange replaces each by $s/2$. This removes the $q^\mu$ part and leaves

$$4m(1-s)\big[-(1-s/2)+1\big](p+p')^\mu=2m\,s(1-s)(p+p')^\mu .$$

To convert this to the Pauli structure, start from $\bar u(p')(\not p'\gamma^\mu+\gamma^\mu\not p)u(p)=2m\,\bar u(p')\gamma^\mu u(p)$ and insert $\gamma^\mu\gamma^\nu=g^{\mu\nu}-i\sigma^{\mu\nu}$. Then $\not p'\gamma^\mu=p'^\mu+i\sigma^{\mu\nu}p'_\nu$ and $\gamma^\mu\not p=p^\mu-i\sigma^{\mu\nu}p_\nu$. Their sum yields the Gordon identity,

$$(p+p')^\mu\to2m\gamma^\mu-i\sigma^{\mu\nu}q_\nu .$$

The required coefficient is therefore $-4m^2s(1-s)$.

## (d) The form factor

**Question.** Show that

$$F_2=\frac{\alpha}{2\pi}\,\frac{\theta}{\sinh\theta}.$$

What does its value at $\theta=0$ mean physically?

**Answer.** Rotate $\ell^0=i\ell_E^0$, so that $d^4\ell=i\,d^4\ell_E$ and $\ell^2=-\ell_E^2$. The angular integral in four dimensions is $2\pi^2$, and with $v=r^2$

$$\int_0^\infty\!\frac{r^3dr}{(r^2+\Delta)^3}=\frac12\int_0^\infty\!\frac{v\,dv}{(v+\Delta)^3}=\frac12\left(\frac1\Delta-\frac1{2\Delta}\right)=\frac1{4\Delta}.$$

Hence

$$\int\!\frac{d^4\ell}{(2\pi)^4}\frac1{(\ell^2-\Delta)^3}=-i\,\frac{2\pi^2}{16\pi^4}\,\frac1{4\Delta}=-\frac{i}{32\pi^2\Delta}.$$

Collecting the loop prefactor, the 2 from the Feynman formula and the Pauli coefficient,

$$F_2=(-ie^2)(2)\int dx\,dy\,[-4m^2s(1-s)]\left(-\frac{i}{32\pi^2\Delta}\right)=\frac{\alpha m^2}{\pi}\int dx\,dy\,\frac{s(1-s)}{\Delta}.$$

The sign is positive because $(-i)(-i)(-4)=4$; the size follows from $8e^2/(32\pi^2)=\alpha/\pi$.

Put $x=su$, $y=s(1-u)$, with $dx\,dy=s\,ds\,du$. Then

$$\Delta=m^2s^2[u^2+(1-u)^2+2u(1-u)\cosh\theta]=m^2s^2[1+\tau u(1-u)],$$

since $2(\cosh\theta-1)=4\sinh^2(\theta/2)=\tau$. The $s^2$ in $\Delta$ cancels against the Jacobian and the numerator, so the integral is finite at $s\to0$ and $F_2$ needs no photon mass as infrared regulator. With $\int_0^1(1-s)\,ds=1/2$,

$$F_2=\frac{\alpha}{2\pi}\int_0^1\frac{du}{1+\tau u(1-u)} .$$

Now let $w=u/(1-u)$, for which $du=dw/(1+w)^2$ and $u^2+(1-u)^2+2u(1-u)\cosh\theta=(w^2+1+2w\cosh\theta)/(1+w)^2$. For $\theta>0$ the integral becomes

$$\int_0^\infty\!\frac{dw}{(w+e^\theta)(w+e^{-\theta})}=\frac1{2\sinh\theta}\left[\ln\frac{w+e^{-\theta}}{w+e^{\theta}}\right]_0^\infty=\frac{0-(-2\theta)}{2\sinh\theta}=\frac{\theta}{\sinh\theta}.$$

At $\theta=0$ it is $\int_0^\infty dw/(1+w)^2=1$, the continuous limit. This proves the formula. The numerical check also checks it numerically, using explicit Dirac matrices in the loop instead of the reduction in (c).

For the physical meaning, apply the Gordon identity to the $F_1$ term. The total coefficient of $i\sigma^{\mu\nu}q_\nu/(2m)$, which is the magnetic coupling, becomes $F_1+F_2$. Charge normalization fixes $F_1(0)=1$, and the tree value 1 corresponds to $g=2$. Thus $g=2[1+F_2(0)]$, and the anomaly $(g-2)/2$ is $\alpha/2\pi$ at this order.

Continued to timelike $q^2$, the real integral above diverges as $q^2\to4m^2$, where its denominator becomes $(1-2u)^2$, and it would fail for $q^2>4m^2$. Then $\tau<-4$, the denominator vanishes inside $0<u<1$, and the $i\epsilon$ must be kept.

## (e) Limits

**Question.** Find $F_2$ for $Q^2\ll m^2$ through second order in $\tau$, and for $Q^2\gg m^2$ including the first correction.

**Answer.** For small $\tau$, expand the $u$ integral. Since $\int_0^1u(1-u)\,du=\frac12-\frac13=\frac16$ and $\int_0^1u^2(1-u)^2du=\frac13-\frac12+\frac15=\frac1{30}$,

$$F_2=\frac{\alpha}{2\pi}\left[1-\frac{Q^2}{6m^2}+\frac{Q^4}{30m^4}+O(\tau^3)\right].$$

For $v\ge0$, $1-v\le1/(1+v)\le1-v+v^2$. With $v=\tau u(1-u)$, the first- and second-order truncations therefore bound the one-loop result from below and above.

For large $\tau$,

$$\sinh\theta=2\sinh\tfrac\theta2\cosh\tfrac\theta2=\frac\tau2\sqrt{1+\frac4\tau}=\frac\tau2\left(1+\frac2\tau+\cdots\right).$$

Also $e^\theta=\cosh\theta+\sinh\theta=\tau+2+O(1/\tau)$, so $\theta=\ln\tau+2/\tau+O(1/\tau^2)$. Dividing,

$$F_2=\frac{\alpha}{\pi}\frac{m^2}{Q^2}\left[\ln\frac{Q^2}{m^2}+\frac{2m^2}{Q^2}\left(1-\ln\frac{Q^2}{m^2}\right)+\cdots\right].$$

At fixed $Q$, the Pauli coupling $F_2/(2m)$ vanishes as $m\to0$. This agrees with chirality: $\sigma^{\mu\nu}$ flips it, whereas the massless propagators and photon vertices conserve it. The limit is taken within the one-loop result; it does not determine the large-$Q$ behaviour of higher loops.

## (f) Electron at $Q^2=m^2$

**Question.** Evaluate $F_2$ for an electron at $Q^2=m^2$. How good are the limiting formulas?

**Answer.** Here $Q=0.511$ MeV and $\sinh(\theta/2)=1/2$, so

$$\theta=2\,\mathrm{arcsinh}(0.5)=0.9624,\qquad \sinh\theta=\sqrt{1.25}=1.1180,$$

$$\frac{F_2(Q^2)}{F_2(0)}=\frac{0.9624}{1.1180}=0.861 .$$

With $F_2(0)=\alpha/2\pi=1.161\times10^{-3}$, this gives $F_2=1.00\times10^{-3}$. The form factor has fallen by about 14% from its static value. Higher loops and other particles in loops are omitted.

The second-order small-momentum formula gives a ratio of 0.867, which is 0.7% above the one-loop ratio. The leading large-momentum formula, $2\ln\tau/\tau$ for the same ratio, is too high by 10% at $\tau=10$, 1.5% at $\tau=100$ and 0.02% at $\tau=10^4$, again relative to the one-loop result. At $\tau=10$ the first correction changes its value from 0.461 to 0.408, compared with the one-loop ratio 0.419.

## Calculated quantities

```
fine-structure constant alpha = 0.007297353 (dimensionless)
electron mass = 0.510999 MeV
F2(0) = alpha/(2 pi) = 0.00116141 (dimensionless)
Worked point: Q^2/m^2 = 1 (dimensionless)
  Q = 0.510999 MeV
  theta = 0.962424 (dimensionless)
  sinh(theta) = 1.118034 (dimensionless)
  F2/F2(0) = 0.860818 (dimensionless)
  F2 = 0.00099976 (dimensionless)
Explicit matrix loop against closed form (dimensionless):
  theta=0.500000 loop=0.95951738 closed=0.95951738
  theta=0.962424 loop=0.86081788 closed=0.86081788
  theta=2.000000 loop=0.55144113 closed=0.55144113
  theta=3.000000 loop=0.29946471 closed=0.29946471
Small-momentum formula 1-tau/6+tau^2/30 (dimensionless):
  tau=0.01 F2/F2(0)=0.99833666 formula=0.99833667
  tau=0.1 F2/F2(0)=0.98365968 formula=0.98366667
  tau=1 F2/F2(0)=0.86081788 formula=0.86666667
Large-momentum leading formula 2 ln(tau)/tau (dimensionless):
  tau=10 F2/F2(0)=4.188396e-01 formula=4.605170e-01
    relative excess of formula = 9.9507 %
    with first correction = 4.084136e-01
  tau=100 F2/F2(0)=9.070129e-02 formula=9.210340e-02
    relative excess of formula = 1.5459 %
    with first correction = 9.066134e-02
  tau=10000 F2/F2(0)=1.841740e-03 formula=1.842068e-03
    relative excess of formula = 0.0178 %
    with first correction = 1.841740e-03
```
